# Why a Silica-Hafnia Bilayer Tunnels Unequally at Opposite Voltages: a numerical check

```python
# Result under test: a silica/hafnia bilayer between identical metals passes
# unequal currents at +V and -V, although each fixed profile transmits equally
# from both sides. Reversing V does not mirror the profile of an uneven stack.
# Low bias: ln[T(V)/T(-V)] = 2 V [a t2 - (1-a) t1], t = m d/(hbar^2 kappa),
# a = silica share of the voltage. V > 0: electrons enter through silica.
# Energies in eV, lengths in nm, masses in free-electron masses.
# E = total energy from the mean Fermi level; w = hbar^2 k_parallel^2/(2 m0).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import expit

C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18       # 2 m0/hbar^2, 1/(eV nm^2)
J0 = sc.m_e * sc.e**3 / (2 * np.pi**2 * sc.hbar**3) * 1e-4  # A/cm2/eV2
KB = sc.k / sc.e
EF = 5.0                                         # metal Fermi energy, eV
# layer: thickness, static permittivity, barrier, mass, gap, fast permittivity
SILICA = (1.5, 3.9, 3.6, 0.50, 9.0, 2.1)
HAFNIA = (3.0, 20.0, 2.1, 0.18, 5.8, 4.0)
STACK = [SILICA, HAFNIA]


def profile(stack, V, step=0.05, screen=0.0, image=False):
    """Slices of the band edge; screen = voltage share lost in each metal."""
    total = sum(l[0] / l[1] for l in stack)
    length = sum(l[0] for l in stack)
    start, share = 0.0, 0.0
    U, mass, width, gap = [], [], [], []
    for d, eps, barrier, m, eg, fast in stack:
        n = int(round(d / step))
        local = (np.arange(n) + 0.5) * d / n
        g = share + local / eps / total
        height = np.full(n, barrier)
        if image:
            x = start + local
            coef = sc.e / (16 * np.pi * sc.epsilon_0 * fast) * 1e9
            lowering = coef * (1 / x + 1 / (length - x))
            height = height - np.minimum(lowering, barrier)
        U.append(height + V / 2 - V * (screen + (1 - 2 * screen) * g))
        mass.append(np.full(n, m))
        width.append(np.full(n, d / n))
        gap.append(np.full(n, eg))
        start += d
        share += d / eps / total
    return tuple(np.concatenate(q) for q in (U, mass, width, gap))


def transmission(prof, V, E, w=0.0, from_right=False, two_band=False):
    """Match psi and psi'/m from the exit metal back to the entrance metal."""
    U, mass, width, gap = prof
    bottom_in, bottom_out = V / 2 - EF, -V / 2 - EF
    if from_right:
        U, mass, width, gap = (q[::-1] for q in prof)
        bottom_in, bottom_out = bottom_out, bottom_in
    k_in = np.sqrt(C * (E - bottom_in - w))
    k_out = np.sqrt(C * (E - bottom_out - w))
    psi = np.ones_like(k_out) + 0j
    slope = 1j * k_out
    for u, m, dx, eg in zip(U[::-1], mass[::-1], width[::-1], gap[::-1]):
        depth = u - E
        if two_band:
            depth = np.where(depth > 0, depth * (1 - depth / eg), depth)
        q = np.sqrt(C * (m * depth + w) + 0j) + 1e-12
        ch, sh = np.cosh(q * dx), np.sinh(q * dx)
        psi, slope = psi * ch - slope * sh * m / q, slope * ch - psi * sh * q / m
    incoming = (psi + slope / (1j * k_in)) / 2
    return k_out / k_in / np.abs(incoming)**2


def current(stack, V, T=300.0, step=0.05, de=0.01, nodes=24,
            two_band=False, **options):
    """Electron-flow current density from left to right, A/cm2."""
    low, high = -abs(V) / 2 - 0.6, abs(V) / 2 + 1.0
    E = np.linspace(low, high, int(round((high - low) / de)) + 1)
    t, weight = np.polynomial.legendre.leggauss(nodes)
    t, weight = (t + 1) / 2, weight / 2
    w, dw = 0.8 * t**2, 1.6 * t * weight
    prof = profile(stack, V, step, **options)
    trans = transmission(prof, V, E[:, None], w[None, :], two_band=two_band)
    supply = expit((V / 2 - E) / (KB * T)) - expit((-V / 2 - E) / (KB * T))
    return J0 * np.sum((trans @ dw) * supply) * (E[1] - E[0])


def action_slices(stack, V, E, step=0.05):
    U, m, dx, _ = profile(stack, V, step)
    return 2 * np.sqrt(C * m * np.maximum(U - E, 0)) * dx


def action_closed(layer, ua, ub):
    d, m = layer[0], layer[3]
    return 4 / 3 * d * np.sqrt(C * m) * (ua**1.5 - ub**1.5) / (ua - ub)


def silica_share(stack):
    s1, s2 = (l[0] / l[1] for l in stack)
    return s1 / (s1 + s2)


def low_bias_slope(stack):
    t1, t2 = (l[0] * C * l[3] / (2 * np.sqrt(C * l[3] * l[2])) for l in stack)
    a = silica_share(stack)
    return 2 * (a * t2 - (1 - a) * t1)


def full_slope(stack, V=0.02):
    plus = transmission(profile(stack, V), V, 0.0)
    minus = transmission(profile(stack, -V), -V, 0.0)
    return np.log(plus / minus) / V


# Voltage division from a discrete Poisson equation
a = silica_share(STACK)
eps_cell = np.r_[np.full(30, SILICA[1]), np.full(60, HAFNIA[1])]
matrix, rhs = np.zeros((91, 91)), np.zeros(91)
matrix[0, 0] = matrix[90, 90] = rhs[90] = 1.0
for i in range(1, 90):
    matrix[i, i - 1:i + 2] = (eps_cell[i - 1],
                              -eps_cell[i - 1] - eps_cell[i], eps_cell[i])
assert abs(np.linalg.solve(matrix, rhs)[30] - a) < 1e-9

# Reciprocity at each fixed profile, also away from normal incidence
V = 2.0
E_inj = V / 2
T_left, T_right = {}, {}
for v in (V, -V):
    prof = profile(STACK, v)
    for energy, w in ((E_inj, 0.0), (0.3, 0.1), (1.4, 0.05)):
        one = transmission(prof, v, energy, w)
        two = transmission(prof, v, energy, w, from_right=True)
        assert abs(one / two - 1) < 1e-7
    T_left[v] = transmission(prof, v, E_inj)
    T_right[v] = transmission(prof, v, E_inj, from_right=True)


# Wave matching against direct integration of the wave equation
def transmission_ode(v, energy):
    k_in = np.sqrt(C * (energy - v / 2 + EF))
    k_out = np.sqrt(C * (energy + v / 2 + EF))
    y = np.array([1.0 + 0j, 1j * k_out])
    v1 = a * v
    pieces = ((HAFNIA, 4.5, 1.5, v1, v - v1), (SILICA, 1.5, 0.0, 0.0, v1))
    for layer, x_hi, x_lo, drop_before, drop in pieces:
        def rhs_wave(x, f, layer=layer, x_lo=x_lo, before=drop_before, drop=drop):
            u = layer[2] + v / 2 - before - drop * (x - x_lo) / layer[0]
            return [layer[3] * f[1], C * (u - energy) * f[0]]
        y = solve_ivp(rhs_wave, (x_hi, x_lo), y, method="DOP853",
                      rtol=1e-9, atol=1e-9).y[:, -1]
    return k_out / k_in / abs((y[0] + y[1] / (1j * k_in)) / 2)**2


for v in (V, -V):
    assert abs(transmission_ode(v, E_inj) / T_left[v] - 1) < 5e-3

# Closed exponents against sums over the profile
V1, V2 = a * V, (1 - a) * V
S_plus = (action_closed(SILICA, SILICA[2], SILICA[2] - V1),
          action_closed(HAFNIA, HAFNIA[2] - V1, HAFNIA[2] - V))
S_minus = (action_closed(SILICA, SILICA[2] - V2, SILICA[2] - V),
           action_closed(HAFNIA, HAFNIA[2], HAFNIA[2] - V2))
for v, S in ((V, S_plus), (-V, S_minus)):
    pieces = action_slices(STACK, v, E_inj)
    assert abs(pieces[:30].sum() / S[0] - 1) < 2e-3
    assert abs(pieces[30:].sum() / S[1] - 1) < 2e-3
exponent_gap = sum(S_minus) - sum(S_plus)
log_T_ratio = np.log(T_left[V] / T_left[-V])
# interface factors are of order one, so only the logarithms can be compared
assert abs(log_T_ratio - exponent_gap) < 1.5

# Low-bias law: the interface part must not grow with thickness
law, full = {}, {}
for scale in (1, 2, 3):
    thick = [(scale * l[0],) + l[1:] for l in STACK]
    law[scale], full[scale] = low_bias_slope(thick), full_slope(thick)
error = {s: abs(full[s] / law[s] - 1) for s in law}
assert error[1] < 0.1 and error[3] < 0.5 * error[1]
assert abs((full[3] - law[3]) - (full[2] - law[2])) < 0.05

# Compensated unlike layers: the odd part of the exponent becomes cubic
strength = [l[1] * np.sqrt(l[3] / l[2]) for l in STACK]
eps_comp = HAFNIA[1] * strength[0] / strength[1]
balanced = [SILICA, (HAFNIA[0], eps_comp) + HAFNIA[2:]]


def odd_action(stack, v):
    return action_slices(stack, v, 0).sum() - action_slices(stack, -v, 0).sum()


growth_comp = odd_action(balanced, 0.4) / odd_action(balanced, 0.2)
growth_real = odd_action(STACK, 0.4) / odd_action(STACK, 0.2)
assert abs(growth_comp - 8) < 0.6 and abs(growth_real - 2) < 0.2

# A mirror-symmetric but nonuniform stack has no asymmetry
half = (1.5,) + HAFNIA[1:]
trilayer = [half, SILICA, half]
sym_ratio = -current(trilayer, V) / current(trilayer, -V)
assert abs(sym_ratio - 1) < 1e-6

# Currents in both polarities
table = []
for v in (0.1, 0.5, 1.0, 1.5, 2.0):
    jp, jm = current(STACK, v), -current(STACK, -v)
    table.append((v, jp, jm, jp / jm))
assert all(p[3] < q[3] for p, q in zip(table, table[1:]))
_, J_plus, J_minus, ratio = table[-1]
for v, j in ((V, J_plus), (-V, J_minus)):
    fine = abs(current(STACK, v, step=0.025, de=0.007, nodes=36))
    assert abs(fine / j - 1) < 0.01

# Energy area and logarithmic slopes at the injecting Fermi level
area = {V: J_plus / (J0 * T_left[V]), -V: J_minus / (J0 * T_left[-V])}
slope_E, slope_w = {}, {}
for v in (V, -V):
    prof, h = profile(STACK, v), 0.002
    slope_E[v] = np.log(transmission(prof, v, E_inj + h)
                        / transmission(prof, v, E_inj - h)) / (2 * h)
    slope_w[v] = -np.log(transmission(prof, v, E_inj, h) / T_left[v]) / h
assert area[V] < area[-V]
assert slope_E[V] > slope_E[-V] and slope_w[V] > slope_w[-V]

# Separate the two material contrasts
same_eps = [(l[0], 10.0) + l[2:] for l in STACK]
same_barrier = [SILICA[:2] + HAFNIA[2:], HAFNIA]
contrast = {}
for name, stack in (("equal permittivity", same_eps),
                    ("equal barrier, mass", same_barrier)):
    assert abs(full_slope(stack) - low_bias_slope(stack)) < 0.2
    contrast[name] = (low_bias_slope(stack),
                      -current(stack, V) / current(stack, -V))
assert abs(np.log(contrast["equal permittivity"][1])) < 0.5 * np.log(ratio)
assert np.log(contrast["equal barrier, mass"][1]) > 0.5 * np.log(ratio)

# Sizes of neglected effects
density = (C * EF)**1.5 / (3 * np.pi**2)         # metal electrons, 1/nm3
lam = np.sqrt(2 * EF * sc.epsilon_0 / (3 * density * sc.e) * 1e-9)
series = sum(l[0] / l[1] for l in STACK)
screen = lam / (2 * lam + series)
changes = {"image force": dict(image=True), "two-band": dict(two_band=True),
           "metal screening": dict(screen=screen), "400 K": dict(T=400.0)}
neglected = {}
for name, option in changes.items():
    jp, jm = current(STACK, V, **option), -current(STACK, -V, **option)
    neglected[name] = (jp, jm, jp / jm)
    assert jp / jm > 10
attempt = 1e13                                   # rough trap attempt rate, 1/s
even_density = {}
for v, j in ((V, J_plus), (-V, J_minus)):
    pieces = action_slices(STACK, v, E_inj)
    before = np.cumsum(pieces) - pieces / 2
    best = np.max(1 / (np.exp(before) + np.exp(pieces.sum() - before))[30:])
    even_density[v] = j / (sc.e * attempt * best)
sheet = 1e12                                     # interface charges, 1/cm2
shift = sc.e * sheet * 1e4 / (sc.epsilon_0 * 1e9
                              * sum(l[1] / l[0] for l in STACK))
F1, F2 = V1 / SILICA[0] * 10, V2 / HAFNIA[0] * 10
limit1, limit2 = 12.0, 5.0                       # rough breakdown, MV/cm

for name, l in (("silica", SILICA), ("hafnia", HAFNIA)):
    print(f"{name}: d {l[0]} nm, eps {l[1]}, barrier {l[2]} eV, mass {l[3]} m0")
    print(f"{name}: gap {l[4]} eV, fast permittivity {l[5]}")
print(f"metal Fermi energy {EF} eV; temperature 300 K")
print(f"2m0/hbar^2 = {C:.3f} /(eV nm2); current prefactor {J0:.3e} A/cm2/eV2")
print(f"silica voltage share a = {a:.4f}")
print(f"at 2 V: silica drop {V1:.3f} V, hafnia drop {V2:.3f} V")
print(f"fields: silica {F1:.2f}, hafnia {F2:.2f} MV/cm")
print(f"rough breakdown limits: {limit1}, {limit2} MV/cm")
print(f"fractions of those limits: {F1/limit1:.2f}, {F2/limit2:.2f}")
print(f"hafnia inner edge meets injecting Fermi level at {HAFNIA[2]/a:.2f} V")
for label, v, S in (("+2 V", V, S_plus), ("-2 V", -V, S_minus)):
    print(f"{label} exponents: silica {S[0]:.2f}, hafnia {S[1]:.2f}, "
          f"sum {sum(S):.2f}")
    print(f"{label} T from left {T_left[v]:.4e}, from right {T_right[v]:.4e}")
    print(f"{label} energy area {area[v]:.3e} eV2")
    print(f"{label} log slopes: E {slope_E[v]:.2f}, w {slope_w[v]:.2f} /eV")
print(f"exponent difference {exponent_gap:.3f}; ln T ratio {log_T_ratio:.3f}")
print(f"T ratio {np.exp(log_T_ratio):.1f}; area ratio {area[V]/area[-V]:.3f}")
for v, jp, jm, r in table:
    print(f"|V| {v:.1f} V: J+ {jp:.3e}, J- {jm:.3e} A/cm2, ratio {r:.3f}")
for s in law:
    print(f"thickness x{s}: slope law {law[s]:.3f}, full {full[s]:.3f} /V")
print(f"eps*sqrt(m/barrier): silica {strength[0]:.3f}, "
      f"hafnia {strength[1]:.3f} eV^-1/2")
print(f"compensating hafnia permittivity {eps_comp:.3f}")
print(f"odd exponent, 0.4 V over 0.2 V: real {growth_real:.3f}, "
      f"compensated {growth_comp:.3f}")
print(f"symmetric hafnia/silica/hafnia (1.5 nm each) ratio {sym_ratio:.6f}")
for name, (s, r) in contrast.items():
    print(f"{name}: low-bias slope {s:.3f} /V, 2 V ratio {r:.3f}")
for name, (jp, jm, r) in neglected.items():
    print(f"{name}: J+ {jp:.2e}, J- {jm:.2e} A/cm2, ratio {r:.1f}")
print(f"screening length {lam:.4f} nm; voltage share per metal {screen:.3f}")
print(f"trap attempt rate {attempt:.0e} /s (rough)")
print(f"trap density matching direct J (best slice and level per polarity): +2 V {even_density[V]:.2e}, "
      f"-2 V {even_density[-V]:.2e} /cm2")
print(f"{sheet:.0e} /cm2 interface charges shift potential {shift*1000:.1f} mV")
print("all assertions hold")
```

Running it gives:

```
silica: d 1.5 nm, eps 3.9, barrier 3.6 eV, mass 0.5 m0
silica: gap 9.0 eV, fast permittivity 2.1
hafnia: d 3.0 nm, eps 20.0, barrier 2.1 eV, mass 0.18 m0
hafnia: gap 5.8 eV, fast permittivity 4.0
metal Fermi energy 5.0 eV; temperature 300 K
2m0/hbar^2 = 26.247 /(eV nm2); current prefactor 1.618e+10 A/cm2/eV2
silica voltage share a = 0.7194
at 2 V: silica drop 1.439 V, hafnia drop 0.561 V
fields: silica 9.59, hafnia 1.87 MV/cm
rough breakdown limits: 12.0, 5.0 MV/cm
fractions of those limits: 0.80, 0.37
hafnia inner edge meets injecting Fermi level at 2.92 V
+2 V exponents: silica 18.40, hafnia 7.84, sum 26.24
+2 V T from left 1.0162e-11, from right 1.0162e-11
+2 V energy area 1.888e-03 eV2
+2 V log slopes: E 12.66, w 58.62 /eV
-2 V exponents: silica 16.48, hafnia 17.57, sum 34.06
-2 V T from left 5.5100e-15, from right 5.5100e-15
-2 V energy area 4.012e-03 eV2
-2 V log slopes: E 8.48, w 34.59 /eV
exponent difference 7.821; ln T ratio 7.520
T ratio 1844.3; area ratio 0.471
|V| 0.1 V: J+ 1.596e-09, J- 1.252e-09 A/cm2, ratio 1.275
|V| 0.5 V: J+ 2.243e-08, J- 6.396e-09 A/cm2, ratio 3.508
|V| 1.0 V: J+ 3.526e-07, J- 2.362e-08 A/cm2, ratio 14.929
|V| 1.5 V: J+ 7.725e-06, J- 8.922e-08 A/cm2, ratio 86.580
|V| 2.0 V: J+ 3.105e-04, J- 3.577e-07 A/cm2, ratio 868.037
thickness x1: slope law 2.434, full 2.532 /V
thickness x2: slope law 4.867, full 4.965 /V
thickness x3: slope law 7.301, full 7.399 /V
eps*sqrt(m/barrier): silica 1.453, hafnia 5.855 eV^-1/2
compensating hafnia permittivity 4.964
odd exponent, 0.4 V over 0.2 V: real 2.001, compensated 8.021
symmetric hafnia/silica/hafnia (1.5 nm each) ratio 1.000000
equal permittivity: low-bias slope -0.409 /V, 2 V ratio 0.634
equal barrier, mass: low-bias slope 2.606 /V, 2 V ratio 1059.775
image force: J+ 6.97e-03, J- 6.41e-06 A/cm2, ratio 1088.2
two-band: J+ 1.38e-02, J- 1.81e-04 A/cm2, ratio 76.0
metal screening: J+ 1.26e-04, J- 5.53e-07 A/cm2, ratio 227.3
400 K: J+ 3.58e-04, J- 3.80e-07 A/cm2, ratio 941.1
screening length 0.0602 nm; voltage share per metal 0.092
trap attempt rate 1e+13 /s (rough)
trap density matching direct J (best slice and level per polarity): +2 V 2.07e+10, -2 V 1.12e+07 /cm2
1e+12 /cm2 interface charges shift potential 19.5 mV
all assertions hold
```
